# Net interstitial excess from the forward displacement of recoils: a numerical check

```python
# Result under test: recoil interstitials that land a mean distance delta
# forward of their vacancies give a net excess
#     I(x) - V(x) = -delta * dV/dx + (M2/2) * d2V/dx2 - ...
# x: depth (nm); V: vacancies (Frenkel pairs) per ion per nm; I: interstitials
# per ion per nm; s: landing displacement, the difference of two independent
# exponential lengths; delta, M2: first and second raw moments of s.
# If delta depends on the starting depth, the first term is -d(delta*V)/dx.
import numpy as np
from scipy.optimize import brentq
from scipy.special import ndtr, ndtri

# Round model parameters. Pair count and damage depth are roughly like 1 MeV
# silicon ions in silicon. The landing lengths are assumed: they make delta
# several times larger than cascade estimates for such an implant.
pairs_per_ion = 4000.0
dose = 1.0e13              # ions per cm^2
peak = 1000.0              # nm
width_shallow = 500.0      # nm
width_deep = 180.0         # nm
forward = 2.0              # nm
backward = 1.5             # nm
ion_depth, ion_width = 1150.0, 130.0   # nm
atom_density = 5.0e22      # cm^-3, rough value for silicon
delta_slope = -0.0004      # nm per nm, assumed fall of delta with depth
survivors, migration = 0.05, 30.0      # assumed fraction and rms length (nm)

to_cm3 = dose * 1.0e7      # per ion per nm -> per cm^3
shallow_area = width_shallow * (ndtr(peak / width_shallow) - 0.5)
deep_area = width_deep * 0.5
V_peak = pairs_per_ion / (np.sqrt(2 * np.pi) * (shallow_area + deep_area))


def width(x):
    return np.where(x < peak, width_shallow, width_deep)


def V(x):
    x = np.asarray(x, dtype=float)
    gauss = V_peak * np.exp(-0.5 * ((x - peak) / width(x)) ** 2)
    return np.where(x >= 0, gauss, 0.0)


def V_slope(x):
    x = np.asarray(x, dtype=float)
    return -(x - peak) / width(x) ** 2 * V(x)


def V_curvature(x):
    x = np.asarray(x, dtype=float)
    w = width(x)
    return (((x - peak) / w) ** 2 - 1) / w ** 2 * V(x)


nodes, weights = np.polynomial.legendre.leggauss(60)


def integrate(func, edges):
    """Gauss-Legendre quadrature, panel by panel."""
    total = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        half = 0.5 * (hi - lo)
        total += half * np.sum(weights * func(lo + half * (nodes + 1)))
    return total


def landing(s, a, b):
    """Probability density of the displacement s."""
    return np.exp(-np.where(s > 0, s / a, -s / b)) / (a + b)


def interstitials_at(x, a, b):
    """Direct sum over vacancies; a may depend on the vacancy depth."""
    a_of = a if callable(a) else (lambda depth: a)
    reach = 40 * max(a_of(max(x, 0.0)), b)
    lo, hi = max(0.0, x - reach), x + reach
    if hi <= lo:
        return 0.0
    inner = [p for p in (x, peak) if lo < p < hi]
    edges = sorted(set([lo, hi] + inner))
    return integrate(lambda v: V(v) * landing(x - v, a_of(v), b), edges)


def excess(x, a=forward, b=backward):
    x = np.atleast_1d(np.asarray(x, dtype=float))
    return np.array([interstitials_at(p, a, b) for p in x]) - V(x)


# Moments of the landing law, by quadrature and from the two lengths
s_edges = [-40 * backward, 0.0, 40 * forward]
norm = integrate(lambda s: landing(s, forward, backward), s_edges)
delta = integrate(lambda s: s * landing(s, forward, backward), s_edges)
M2 = integrate(lambda s: s**2 * landing(s, forward, backward), s_edges)
mean_fwd = integrate(lambda s: s * landing(s, forward, backward),
                     s_edges[1:])
mean_back = mean_fwd - delta
assert abs(norm - 1) < 1e-10
assert abs(delta - (forward - backward)) < 1e-10
assert abs(M2 - 2 * (forward**2 - forward * backward + backward**2)) < 1e-9
assert abs(integrate(V, [0, peak, 2500]) - pairs_per_ion) < 1e-6

# Gradient law and its remainder bound, below the surface layer
depths = np.arange(100.0, 2001.0, 2.0)
direct = excess(depths)
first = -delta * V_slope(depths)
first_max = np.max(np.abs(first))
error_first = np.max(np.abs(direct - first))
bound = 0.5 * M2 * abs(float(V_curvature(peak)))
assert error_first <= bound * (1 + 1e-8)
assert error_first < 0.1 * first_max

# Second-order law, away from the join of the two half-Gaussians
away = np.abs(depths - peak) > 80
second = first + 0.5 * M2 * V_curvature(depths)
error_second = np.max(np.abs(direct - second)[away])
assert error_second < 0.002 * first_max

# Halving all landing lengths must divide the error of the gradient law by 4
probe = 1090.0
err_full = excess(probe)[0] + delta * V_slope(probe)
err_half = (excess(probe, forward / 2, backward / 2)[0]
            + 0.5 * delta * V_slope(probe))
error_ratio = err_full / err_half
assert abs(error_ratio - 4) < 0.1

# Same small mean, much wider spread: the gradient law must fail
wide_b = 9.5
wide_a = wide_b + delta
wide_M2 = 2 * (wide_a**2 - wide_a * wide_b + wide_b**2)
far = depths >= 400
wide_error = np.max(np.abs(excess(depths[far], wide_a, wide_b) - first[far]))
assert wide_error > first_max

# First moment over all depths, with the atoms thrown out included
moment = integrate(lambda x: x * excess(x),
                   [-60, 0, 60, 940, 1000, 1060, 2500])
assert abs(moment / (delta * pairs_per_ion) - 1) < 1e-6

# Excess summed below the peak equals the number carried past the peak
below_peak = integrate(excess, [1000, 1060, 2500])
assert abs(below_peak / (delta * V_peak) - 1) < 0.005
above_peak = integrate(excess, [100, 940, 1000])
above_law = -delta * (V_peak - float(V(100.0)))
assert abs(above_peak / above_law - 1) < 0.02

# Random count of atoms crossing the peak plane
rng = np.random.default_rng(12345)
samples = 4_000_000
n_shallow = rng.binomial(samples, shallow_area / (shallow_area + deep_area))
u = rng.random(n_shallow)
z = ndtri(0.5 + u * (ndtr(peak / width_shallow) - 0.5))
z_deep = np.abs(rng.standard_normal(samples - n_shallow))
start = np.concatenate([peak - width_shallow * z, peak + width_deep * z_deep])
end = (start + rng.exponential(forward, samples)
       - rng.exponential(backward, samples))
down = np.count_nonzero((start < peak) & (end >= peak))
up = np.count_nonzero((start >= peak) & (end < peak))
count_net = (down - up) * pairs_per_ion / samples
count_sigma = np.sqrt(down + up) * pairs_per_ion / samples
assert abs(count_net - delta * V_peak) < 4 * count_sigma
assert count_net > 10 * count_sigma

# Surface: deficit beyond the bulk law, and atoms leaving the solid
V0 = float(V(0.0))
layer = integrate(lambda x: excess(x) + delta * V_slope(x), [0, 20, 100])
layer_law = -V0 * mean_fwd
lost = integrate(lambda x: excess(x), [-60, 0])
lost_law = V0 * mean_back
assert abs(layer / layer_law - 1) < 0.03
assert abs(lost / lost_law - 1) < 0.02


# Delta that falls with depth: the derivative must act on the product
def delta_of(x):
    return delta + delta_slope * (x - peak)


def forward_of(x):
    return backward + delta_of(x)


test_x = 500.0
vary_direct = excess(test_x, forward_of)[0]
plain_law = -delta_of(test_x) * float(V_slope(test_x))
product_law = plain_law - delta_slope * float(V(test_x))
assert abs(product_law / vary_direct - 1) < 0.02
assert abs(plain_law / vary_direct - 1) > 0.3
vary_change = np.max(np.abs(excess(depths[far], forward_of) - direct[far]))

# Implanted ion: one extra atom per ion


def ion(x):
    return (np.exp(-0.5 * ((x - ion_depth) / ion_width) ** 2)
            / (np.sqrt(2 * np.pi) * ion_width))


cross_recoil = brentq(lambda x: excess(x)[0], 950, 1060)
cross_total = brentq(lambda x: excess(x)[0] + float(ion(x)), 700, 1000)
assert abs(cross_recoil - peak - M2 / (2 * delta)) < 1.0
total = direct + ion(depths)

# Migration of the surviving interstitials only, by direct smoothing
h_nodes, h_weights = np.polynomial.hermite_e.hermegauss(60)
h_weights = h_weights / np.sqrt(2 * np.pi)
smooth = V(depths[far][:, None] + migration * h_nodes[None, :]) @ h_weights
migration_change = np.max(np.abs(survivors * (smooth - V(depths[far]))))

print(f"Pairs per ion: {pairs_per_ion:.0f}; dose: {dose:.1e} cm^-2")
print(f"Pair profile peak depth: {peak:.0f} nm")
print(f"Widths, shallow and deep: {width_shallow:.0f}, {width_deep:.0f} nm")
print(f"Landing lengths, forward, backward: {forward}, {backward} nm")
print(f"Mean forward distance delta: {delta:.4f} nm")
print(f"Second moment M2: {M2:.4f} nm^2; rms: {np.sqrt(M2):.3f} nm")
print(f"V at peak: {V_peak:.4f} per ion per nm")
print(f"V at surface: {V0:.4f} per ion per nm")
print(f"Pair density at peak: {V_peak * to_cm3:.3e} cm^-3")
print("Depth nm | pairs | direct excess | first order | second (cm^-3)")
for x in (100.0, 500.0, 900.0, 1090.0, 1180.0, 1360.0):
    f1 = -delta * float(V_slope(x))
    f2 = f1 + 0.5 * M2 * float(V_curvature(x))
    print(f"{x:6.0f} | {float(V(x)) * to_cm3:.3e} | "
          f"{excess(x)[0] * to_cm3:+.3e} | {f1 * to_cm3:+.3e} | "
          f"{f2 * to_cm3:+.3e}")
print(f"Largest first-order excess: {first_max * to_cm3:.3e} cm^-3")
print(f"Largest error of gradient law below surface layer: {error_first * to_cm3:.3e} cm^-3")
print(f"Remainder bound below surface layer: {bound * to_cm3:.3e} cm^-3")
print(f"Gradient-law error below surface layer / largest excess: {error_first / first_max:.4f}")
print(f"Second-order error away from surface and peak / largest excess: {error_second / first_max:.6f}")
print(f"Error ratio on halving the lengths: {error_ratio:.3f}")
print(f"Wide case lengths: {wide_a:.1f}, {wide_b:.1f} nm; "
      f"rms {np.sqrt(wide_M2):.2f} nm")
print(f"Wide case error below surface layer / largest excess: {wide_error / first_max:.3f}")
print(f"First moment of excess: {moment:.4f} nm per ion")
print(f"delta times pairs per ion: {delta * pairs_per_ion:.4f} nm per ion")
print(f"Excess below peak, direct: {below_peak:.4f} per ion")
print(f"delta times V at peak: {delta * V_peak:.4f} per ion")
print(f"Random count past peak: {count_net:.3f} +- {count_sigma:.3f} per ion")
print(f"Excess from 100 nm to peak, direct: {above_peak:.4f} per ion")
print(f"Same from gradient law: {above_law:.4f} per ion")
print(f"Surface-layer deficit, direct: {layer:.4f} per ion")
print(f"Surface-layer deficit, formula: {layer_law:.4f} per ion")
print(f"Atoms leaving, direct: {lost:.4f}; formula: {lost_law:.4f} per ion")
print(f"Assumed slope of delta: {delta_slope:.4f} nm per nm")
print(f"Varying delta, 500 nm, direct: {vary_direct * to_cm3:+.3e} cm^-3")
print(f"  derivative of product: {product_law * to_cm3:+.3e} cm^-3")
print(f"  delta outside derivative: {plain_law * to_cm3:+.3e} cm^-3")
print(f"Varying-delta change below surface layer / largest excess: {vary_change / first_max:.3f}")
print(f"Ion mean depth and width: {ion_depth:.0f}, {ion_width:.0f} nm")
print(f"Ion peak density: {float(ion(ion_depth)) * to_cm3:.3e} cm^-3")
print(f"Ion peak / largest excess: {float(ion(ion_depth)) / first_max:.3f}")
print(f"Sign change, recoils only: {cross_recoil:.1f} nm")
print(f"Sign change, ion included: {cross_total:.1f} nm")
print(f"Largest net excess, ion included: {total.max() * to_cm3:.3e} cm^-3")
print(f"Largest net vacancy excess below surface layer: {-total.min() * to_cm3:.3e} cm^-3")
print(f"Assumed survivors: {survivors}; migration rms: {migration:.0f} nm")
print(f"Migration change below surface layer / largest excess: {migration_change / first_max:.3f}")
print(f"Assumed atom density: {atom_density:.1e} cm^-3")
print(f"Displaced fraction at peak: {V_peak * to_cm3 / atom_density:.4f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Pairs per ion: 4000; dose: 1.0e+13 cm^-2
Pair profile peak depth: 1000 nm
Widths, shallow and deep: 500, 180 nm
Landing lengths, forward, backward: 2.0, 1.5 nm
Mean forward distance delta: 0.5000 nm
Second moment M2: 6.5000 nm^2; rms: 2.550 nm
V at peak: 4.8559 per ion per nm
V at surface: 0.6572 per ion per nm
Pair density at peak: 4.856e+20 cm^-3
Depth nm | pairs | direct excess | first order | second (cm^-3)
   100 | 9.610e+19 | -1.702e+17 | -1.730e+17 | -1.702e+17
   500 | 2.945e+20 | -2.945e+17 | -2.945e+17 | -2.945e+17
   900 | 4.760e+20 | -1.011e+17 | -9.519e+16 | -1.011e+17
  1090 | 4.285e+20 | +5.626e+17 | +5.952e+17 | +5.629e+17
  1180 | 2.945e+20 | +8.178e+17 | +8.181e+17 | +8.181e+17
  1360 | 6.572e+19 | +3.849e+17 | +3.651e+17 | +3.849e+17
Largest first-order excess: 8.181e+17 cm^-3
Largest error of gradient law below surface layer: 4.835e+16 cm^-3
Remainder bound below surface layer: 4.871e+16 cm^-3
Gradient-law error below surface layer / largest excess: 0.0591
Second-order error away from surface and peak / largest excess: 0.000439
Error ratio on halving the lengths: 4.019
Wide case lengths: 10.0, 9.5 nm; rms 13.80 nm
Wide case error below surface layer / largest excess: 1.623
First moment of excess: 2000.0000 nm per ion
delta times pairs per ion: 2000.0000 nm per ion
Excess below peak, direct: 2.4281 per ion
delta times V at peak: 2.4279 per ion
Random count past peak: 2.258 +- 0.093 per ion
Excess from 100 nm to peak, direct: -1.9588 per ion
Same from gradient law: -1.9475 per ion
Surface-layer deficit, direct: -0.7424 per ion
Surface-layer deficit, formula: -0.7511 per ion
Atoms leaving, direct: 0.4250; formula: 0.4225 per ion
Assumed slope of delta: -0.0004 nm per nm
Varying delta, 500 nm, direct: -2.958e+17 cm^-3
  derivative of product: -2.945e+17 cm^-3
  delta outside derivative: -4.123e+17 cm^-3
Varying-delta change below surface layer / largest excess: 0.238
Ion mean depth and width: 1150, 130 nm
Ion peak density: 3.069e+17 cm^-3
Ion peak / largest excess: 0.375
Sign change, recoils only: 1006.3 nm
Sign change, ion included: 930.1 nm
Largest net excess, ion included: 1.117e+18 cm^-3
Largest net vacancy excess below surface layer: 2.946e+17 cm^-3
Assumed survivors: 0.05; migration rms: 30 nm
Migration change below surface layer / largest excess: 0.363
Assumed atom density: 5.0e+22 cm^-3
Displaced fraction at peak: 0.0097
ALL CHECKS PASSED
```
